# Potential above a neutral rock-salt (001) plane of point charges, part 2

How does the electric potential fade above a rock-salt (001) surface, and what changes when the ions are not rigid points on an endless flat plane? The ideal plane has charges $q(-1)^{m+n}$ at $(md,nd,0)$, with integer $m,n$, a cation at the origin and nearest-neighbour distance $d$. The height is $z$, and $V_q=q/(4\pi\varepsilon_0d)$. The potential $V$ tends to zero far away.

Charge and potential are split into waves $e^{i\pi(kx+ly)/d}$ with integer $k,l$. By Laplace's equation, each fades away from the plane at the rate $G=\frac\pi d\sqrt{k^2+l^2}$. An alternating row contains only odd $k$, and the ideal plane only odd $k$ and $l$, so $V=0$ on the nodal lines, where $x$ or $y$ is a half-integer multiple of $d$. With $g=\sqrt2\pi/d$ the slowest rate, at large $z$

$$
V\simeq4\sqrt2\,V_q\cos\frac{\pi x}d\cos\frac{\pi y}d\;e^{-gz}.
$$

In the crystal, layer $j$ lies at depth $jd$ with its charges reversed $j$ times. The layers together multiply the leading term by

$$
\sum_{j=0}^{\infty}(-1)^je^{-gjd}=\frac1{1+e^{-gd}}
=\frac1{1+1/85.02}=0.98837.
$$

The example, roughly LiH, has $d=0.20$ nm, $q=e$, $e/(4\pi\varepsilon_0)=1.43996$ V nm, $V_q=7.1998$ V and $g=22.214$ nm$^{-1}$. The anions are hydride ions, H$^-$, whose two electrons are given the rough number density

$$
n(r)=\frac2{\pi b^3}e^{-2r/b},\qquad b=0.08\ {\rm nm}.
$$

Some of this cloud lies beyond an observer at distance $r$ from the ion, so the point model overstates the negative potential. The correction to be added for each hydride ion is positive:

$$
\Delta V=\frac{2e}{4\pi\varepsilon_0}
\left(\frac1r+\frac1b\right)e^{-2r/b}.
$$

The next question is how large this correction is.

Q: And is it small?

A: Not near the surface. Adding $\Delta V$ for the hydride ions of the plane gives the following values directly over one of them:

| $z$ (nm) | point ions (mV) | cloud correction (mV) |
|---:|---:|---:|
| 0.20 | -480.8 | +372.7 |
| 0.40 | -5.635 | +2.891 |
| 0.60 | -0.06627 | +0.02527 |

At 0.20 nm the correction cancels $372.7/480.8$, or about 78 %, of the point-ion potential. At 0.60 nm it still cancels about 38 %. Much of this correction is uniform along the surface: over a cation it adds 33 %, 44 % and 37 % of the point-ion value at the three heights. Half the difference between the cation and hydride sites, which measures the lateral variation, is reduced by only 22 %, 3.7 % and 0.5 %. The point-ion series converges quickly, but that says nothing about whether point ions are a good description.

Q: Does the cloud correction eventually lose, or does it ruin the asymptotic law?

A: That depends on which exponential is slower. Every distance $r$ from an ion to the observer is at least $z$. Choose any rate $\kappa$ below $2/b$ and write

$$
e^{-2r/b}=e^{-\kappa r}e^{-(2/b-\kappa)r}\le
e^{-\kappa z}e^{-(2/b-\kappa)r}.
$$

The last factor still makes the sum over ions converge, so the total correction falls at least as fast as $e^{-\kappa z}$. If $2/b>g$, we can choose $\kappa$ between the two, and the correction loses in the end. Here $2/b=25$ nm$^{-1}$ and $g=22.214$ nm$^{-1}$. In this model it loses, but slowly, as the table shows. The margin rests on the assumed $b$. The far tail of a real electron density falls at the rate $2\sqrt{2mI}/\hbar$, with $m$ the electron mass and $I$ the energy needed to remove the least bound electron, and this exceeds $g$ only if $I>\hbar^2g^2/(8m)=4.7$ eV. A free H$^-$ ion, bound by about 0.75 eV, has a tail rate near 9 nm$^{-1}$, well below $g$. In the crystal the ion is more tightly bound, and which side of the condition a real surface falls on depends on its ionization energy.

If $2/b<g$, the opposite happens. All the corrections are positive, so over a hydride their sum is at least that of the ion directly below, which falls as $e^{-2z/b}$ apart from a factor that tends to a constant. This eventually exceeds the point-ion term. For such exponential clouds the point-ion law can therefore hold for the full potential, as opposed to its lateral variation alone, only if

$$
b<\frac2g=\frac{\sqrt2\,d}{\pi}.
$$

Q: Next, surface ions move. Suppose the anions stand slightly higher than the cations. Is the plane still neutral enough?

A: It is neutral, but it now has a dipole moment. Raise all anions by $\delta$, and look above them. Each kind of ion has one site per area $2d^2$, so the mean charge densities of the two sheets are $\pm q/(2d^2)$. A uniform sheet of density $\sigma$ at height $h$ gives $-\sigma|z-h|/(2\varepsilon_0)$, apart from a constant. For $z>\delta$ the two sheets together give

$$
V_0^{\rm above}=-\frac q{4\varepsilon_0d^2}\left[z-(z-\delta)\right]
=-\frac{q\delta}{4\varepsilon_0d^2}.
$$

For $z<0$ the bracket becomes $-z-(\delta-z)=-\delta$, and the sign is reversed. Going upward through the plane, the mean potential changes by

$$
\Delta V_0=-\frac{q\delta}{2\varepsilon_0d^2}.
$$

It does not decay with height. For an illustrative $\delta=0.001$ nm, use $e/\varepsilon_0=4\pi\times1.43996$ V nm:

$$
\Delta V_0=-\frac{2\pi(1.43996)(0.001)}{0.20^2}=-0.226\ {\rm V}.
$$

Q: Then the claimed exponential decay is false for a displacement of one thousandth of a nanometre!

A: It is false for the potential measured from a zero inside the crystal. It remains true for the lateral variation outside. A constant shifts the vacuum level but exerts no force on a charge already in the vacuum. We should therefore ask separately about the mean potential and about its corrugation, meaning its variation along the surface.

For the leading corrugation, separate the two kinds of ion. The cations sit at $(0,0)$ and $(d,d)$ in a $2d\times2d$ cell, so their coefficient of wave $(k,l)$ is

$$
\frac q{4d^2}\left[1+e^{-i\pi(k+l)}\right].
$$

This is $q/(2d^2)$ when $k+l$ is even and zero otherwise. The anions have the opposite charge and are displaced by $d$ along $x$, which adds the factor $-e^{-i\pi k}$. That factor is $+1$ for odd $k$. In each odd-odd wave the two kinds of ion therefore contribute equally. With the anions at height $\delta$, the leading exponential becomes

$$
\frac12\left[e^{-gz}+e^{-g(z-\delta)}\right]
=e^{-gz}\,\frac{1+e^{g\delta}}2.
$$

Here $g\delta=22.214\times0.001$, and the amplitude grows by 1.12 %. The decay rate is unchanged.

Q: When $k$ and $l$ are both even, your factor is $-1$. Do the even waves now return?

A: They do, because two opposite contributions at different heights no longer cancel. Apart from the mean, the slowest of them has $(k,l)=(2,0)$ or $(0,2)$ and wave number $2\pi/d$. Since $2>\sqrt2$, they fade faster than the leading corrugation. They do affect the old nodal lines, where the odd waves still vanish but these waves need not.

Q: Electrons move more easily than nuclei. Even with the nuclei held in place, the field of the crystal below should polarize the surface ions.

A: Yes, and in this example that effect is larger than the assumed rumpling. Consider a hydride in the top layer. The ion directly below it is a cation, so the first lower layer produces an outward field there. Differentiating the leading potential gives its size:

$$
-\frac{dV}{dz}=4\sqrt2\,V_q\,g\,e^{-gd}
=\frac{8\pi V_q}{d}e^{-gd}.
$$

Deeper layers add terms of alternating sign, with the same geometric factor as before. So

$$
E=\frac{8\pi V_q}{d}\,\frac{e^{-gd}}{1+e^{-gd}}
=\frac{8\pi(7.1998)}{0.20}\,\frac{0.98837}{85.02}
=10.52\ {\rm V/nm}.
$$

A flat top layer adds no normal field at its own ions, by mirror symmetry. The formula keeps the leading wave of each lower layer. It was tested against the derivative of Coulomb sums over the four layers nearest below, and the two agreed to better than 1 %. Keeping all waves gives 10.61 V/nm.

Q: Do all those parallel dipoles leave that field unchanged?

A: They oppose it. Two dipoles pointing outward from the same plane each produce an inward field at the other, of size $p/(4\pi\varepsilon_0R^3)$. Let $S=\sum(d/R)^3$ over all other hydride sites in the top plane. Its value is 3.1939. If $\alpha$ is the polarizability volume, then

$$
p=4\pi\varepsilon_0\alpha\left(E-\frac{pS}{4\pi\varepsilon_0d^3}\right).
$$

Collecting the terms in $p$ on the left gives

$$
p=\frac{4\pi\varepsilon_0\alpha E}{1+\alpha S/d^3}.
$$

For a rough $\alpha=0.002$ nm$^3$, $\alpha/d^3=0.25$, so the neighbours reduce the dipole by the factor $1/(1+0.25\times3.1939)=0.556$. Thus

$$
\frac pe=\frac{0.002\times10.52}{1.43996}\times0.556
=0.0081\ {\rm nm}.
$$

Q: What does that do outside the surface?

A: Raising an anion by $\delta$ adds a dipole $-q\delta$. Replacing $-q\delta$ by $p$ in the rumpling step gives

$$
\Delta V_0=\frac p{2\varepsilon_0d^2}
=\frac{2\pi(1.43996)(0.00812)}{0.20^2}=+1.84\ {\rm V}.
$$

For the corrugation, picture each dipole as charge $Q$ at height $h$ and $-Q$ at zero, with $Qh=p$. In the flat plane the anions, with charge $-q$, supply half of the leading wave. The added pair therefore changes that wave by the fraction

$$
-\frac Q{2q}\left(e^{gh}-1\right)\longrightarrow-\frac{gp}{2q}
$$

as $h$ shrinks at fixed $p$. Here it is $-22.214\times0.00812/2$, or $-9.0$ %.

These are order-of-magnitude estimates. They omit the response of the cations and of deeper layers, and they treat a diffuse ion as a point dipole. Letting the hydrides of the lower layers respond with the same $\alpha$ lowers the step to about 1.7 V. I would not add the polarization and rumpling steps and call the sum a prediction for LiH.

Q: A real terrace also ends. Do its edges leave an exponential tail?

A: For flat layers of point ions the straight edges do, but the corners leave a tail that is not exponential and fades more slowly. Leave rumpling and polarization aside, and consider a free single-layer terrace with even numbers of ions along both sides, observed near its middle. Start from the infinite plane, and remove everything outside the terrace in $x$ and everything outside it in $y$. The four outer quadrants have then been removed twice, so add them back once.

The removed half-planes consist of endless alternating rows. The Laplace argument of the first half gives a row a decay rate of at least $\pi/d$ away from its axis, so these distant rows are negligible. The quadrants remain.

Q: But a quadrant contains infinitely many ions too.

A: They can be summed by telescoping. Measure position along a row in units of $d$. For a smooth function $f$, choose a smooth $u$ with $f(m)=u(m-\tfrac12)+u(m+\tfrac12)$. Then

$$
\sum_{m=M}^\infty(-1)^mf(m)=(-1)^Mu(M-\tfrac12),
$$

because the other terms cancel in pairs and $u$ vanishes at infinity. If $f$ varies slowly over one spacing, $u\simeq f/2$. Using this along both axes turns each quadrant into a charge of magnitude $q/4$, placed half a spacing outside the terrace's own corner ion in both directions and with the sign of that ion.

Take a $100\times100$ terrace, 20 nm wide, and stand over one of its four central ions, a cation, at $z=4d$. Two corner charges are positive and two are negative. Measured from that cation, their lateral coordinates are $50.5d$ or $-49.5d$ along each axis, so

$$
V_c=\frac{V_q}{4}\left[\frac1{\sqrt{2(50.5)^2+4^2}}
+\frac1{\sqrt{2(49.5)^2+4^2}}
-\frac2{\sqrt{50.5^2+49.5^2+4^2}}\right].
$$

This gives 7.576 µV. The infinite plane gives 0.780 µV at the same point, and direct summation over the terrace gives 8.355 µV. At that height the corners already dominate, although the terrace is neutral. This ion lies next to the centre lines, where the four corner charges nearly cancel. Near the middle their potential grows as the product of the two offsets from the centre, reaching 190 µV at $2.5d$ and 3.4 mV at $10.5d$ along both axes. Their potential is a sum of inverse distances, with no exponential factor.

Q: How far, then, would you trust the law for an actual LiH or oxide surface?

A: The spacing of 0.20 nm is close to that of LiH, while full charges $\pm e$ are an idealization. A smaller ionic charge lowers the point-ion potential in proportion. The rock-salt oxide MgO has a spacing of about 0.21 nm and formal charges $\pm2e$. At fixed spacing, doubling the charges doubles $V_q$ but leaves $g$ unchanged.

Treating the hydride as a point is a serious error close to the surface: directly over a hydride at 0.20 nm, the rough cloud cancels about 78 % of the point-ion value, and it lowers the corrugation at that height by about 22 %. Over a cation the correction is smaller, because the hydrides are farther away, but it is still positive and so adds to the potential. Surface dipoles shift the vacuum level, by about 0.2 V for the assumed rumpling and about 2 V for the estimated polarization. Far above a finite flat terrace of point ions, its corners take over. If the terrace also carries surface dipoles, their potential is no longer a constant shift: it varies with position without an exponential factor, and it can be much larger than that of the corners. The rate $\sqrt2\pi/d$ describes the lateral corrugation of a wide, regular, neutral surface, at heights where electron clouds no longer change that corrugation much and edge potentials are still smaller than the corrugation. The numerical output lists the values for this example.

## Computed values

```
spacing d = 0.20 nm; ion charges +e and -e
e/(4 pi eps0) = 1.43996 V nm
e/(4 pi eps0 d) = 7.1998 V
predicted decay rate = 4.442883 per d
predicted decay rate = 22.214 per nm
decay length = 0.0450 nm
reduction factor per height d = 85.02
leading amplitude = 40.728 V
Coulomb-sum rate, z=1d to 2d = 4.446598 per d
Coulomb-sum rate, z=2d to 3d = 4.442898 per d
Coulomb-sum rate, z=3d to 4d = 4.442883 per d
Over a cation: height, Coulomb sum, leading term, excess of leading
 z=0.10 nm: 4698.1 mV, 4417.1 mV, -6 %
 z=0.20 nm: 480.84 mV, 479.05 mV, -0.37 %
 z=0.40 nm: 5.6346 mV, 5.6345 mV, -0.0015 %
 z=0.60 nm: 0.066273 mV, 0.066273 mV, -6.2e-06 %
remainder bound at z=d = 1.15 %
remainder bound at z=2d = 0.0046 %
factor from layers below = 0.98837
hydride density length b = 0.08 nm
Over a hydride: point-ion value, penetration correction
 z=0.20 nm: -480.8 mV, +372.7 mV
 z=0.40 nm: -5.635 mV, +2.891 mV
 z=0.60 nm: -0.06627 mV, +0.02527 mV
hydride polarizability volume = 0.002 nm^3
field of layers below at top hydride = 10.52 V/nm
dipole lattice sum = 3.1939 per d^3
dipole reduction by neighbours = 0.556
induced dipole / e = 0.00812 nm
potential step from polarization = +1.84 V
corrugation change from polarization = -9.0 %
outward anion rumpling = 0.001 nm
potential step from rumpling = -0.226 V
corrugation change from rumpling = +1.12 %
terrace: 100 x 100 ions, width 20 nm
infinite plane at z=4d over cation = 0.780 uV
terrace at z=4d over central cation = 8.355 uV
four corner charges alone = 7.576 uV
```
